# The Weaire–Thorpe model and its gap theorem

**Lecturer:** Take a connected network of $N$ atoms in which every atom is bonded to four distinct others, so that there are $2N$ bonds. A crystal closed by periodic boundary conditions is one such network. Each atom carries one $s$ and three $p$ orbitals, and all $4N$ orbitals are real and orthonormal. Each atom brings four electrons. The electrons are independent and the Hamiltonian $H$ does not act on spin, so the ground state fills the lowest $2N$ levels twice. With the levels numbered upwards, the gap is

$$E_g=E_{2N+1}-E_{2N}.$$

**Student:** You have not required periodicity, so Bloch's theorem is unavailable. A gap would have to follow from the matrix elements and the four bonds per atom.

**Lecturer:** It does follow from them, provided that two matrix elements obey one inequality.

## Problem 1. Two matrix elements

**Lecturer:** Form four hybrids along tetrahedral bond directions. Express through Slater–Koster parameters the element $V_1$ between two hybrids of one atom, and the element $V_2$ between the two hybrids that face each other across a bond.

*Solution.*

**Lecturer:** The unit vectors along the bonds satisfy $\mathbf d_m\cdot\mathbf d_n=-1/3$ for $m\ne n$. With $|p_m\rangle$ the $p$ orbital whose positive lobe points along $\mathbf d_m$, define

$$|h_m\rangle=\tfrac12\left(|s\rangle+\sqrt3\,|p_m\rangle\right).$$

The overlap of two hybrids is $(1+3\,\mathbf d_m\cdot\mathbf d_n)/4=\delta_{mn}$, so they are orthonormal. Let the on-site Hamiltonian be diagonal in $s$ and $p$, with energies $E_s$ and $E_p$. Then

$$\langle h_m|H|h_n\rangle=\tfrac14\left(E_s+3E_p\,\mathbf d_m\cdot\mathbf d_n\right).$$

The diagonal element is $(E_s+3E_p)/4$, which we take as the zero of energy. The off-diagonal element is

$$V_1=\tfrac14(E_s-E_p).$$

With this zero, $E_s=3V_1$ and $E_p=-V_1$.

**Student:** The element across the bond depends on how you orient the $p$ orbitals of the second atom.

**Lecturer:** Let $z$ run from the first atom to the second, mark the orbitals of the second with a prime, and use the same axes on both. The two-centre integrals are

$$\langle s|H|s'\rangle=V_{ss\sigma},\qquad \langle s|H|p_z'\rangle=-\langle p_z|H|s'\rangle=V_{sp\sigma},$$

$$\langle p_z|H|p_z'\rangle=V_{pp\sigma},\qquad \langle p_x|H|p_x'\rangle=\langle p_y|H|p_y'\rangle=V_{pp\pi}.$$

The facing hybrids are $|h\rangle=(|s\rangle+\sqrt3|p_z\rangle)/2$ and $|h'\rangle=(|s'\rangle-\sqrt3|p_z'\rangle)/2$. Therefore

$$V_2=\langle h|H|h'\rangle=\tfrac14\left(V_{ss\sigma}-2\sqrt3\,V_{sp\sigma}-3V_{pp\sigma}\right).$$

**Student:** Two bonded atoms have sixteen elements between their hybrids. You have computed one.

**Lecturer:** The Weaire–Thorpe model sets the other fifteen to zero, together with all elements between atoms that are not bonded. That is its defining premise. The coupling across a bond is then $V_2|h\rangle\langle h'|$ plus its transpose. Expanding it in $s$ and $p$ orbitals shows that it is itself a Slater–Koster model, with

$$V_{ss\sigma}=\tfrac14V_2,\quad V_{sp\sigma}=-\tfrac{\sqrt3}{4}V_2,\quad V_{pp\sigma}=-\tfrac34V_2,\quad V_{pp\pi}=0.$$

Both $|h\rangle$ and $|h'\rangle$ are unchanged by rotation about the bond, so no dihedral angle enters.

For a general network we adopt the same matrix as the definition of the model. Each atom has four orthonormal hybrids of zero energy, one for each bond. The element $V_1$ joins any two hybrids of an atom and $V_2$ joins the two hybrids of a bond. Until stated otherwise, both have the same values throughout the network.

## Problem 2. Isolating the topology

**Lecturer:** The adjacency matrix $A$ is the $N\times N$ matrix with $A_{ij}=1$ if atoms $i$ and $j$ are bonded and $A_{ij}=0$ otherwise. Write $H$ through a projector and an exchange operator, relate these to $A$, and bound the eigenvalues $\varepsilon$ of $A$.

*Solution.*

**Lecturer:** The four vectors $\mathbf d_m$ add up to zero, so the $s$ orbital of an atom is half the sum of its hybrids. Let $S$ be the $4N\times N$ matrix whose column $i$ is the $s$ orbital of atom $i$: it has the entry $1/2$ on the four hybrids of that atom and zero elsewhere. Then $S^{\mathsf T}S=1$, and $P=SS^{\mathsf T}$ projects onto the $s$ orbitals. On each atom $4P$ is the $4\times4$ matrix filled with ones, so $4P-1$ joins each hybrid to the other three.

Let $B$ exchange the two hybrids of every bond. It is symmetric and $B^2=1$. Each bond supplies one even combination with $B=+1$ and one odd combination with $B=-1$, so each eigenvalue occurs $2N$ times. The Hamiltonian is

$$H=V_1(4P-1)+V_2B.\tag{1}$$

**Student:** Neither operator is $A$. They do not even have its size.

**Lecturer:** Take the element of $B$ between the $s$ orbitals of atoms $i$ and $j$. If the atoms are bonded, one pair of hybrids contributes $\tfrac12\cdot\tfrac12$, and otherwise none does. Hence

$$S^{\mathsf T}BS=\tfrac14A.\tag{2}$$

For the bound, take any real vector $u$ with one component per atom. Every atom belongs to four bonds, so

$$u^{\mathsf T}(4\mp A)\,u=\sum_{\text{bonds }ij}(u_i\mp u_j)^2\ge0 .$$

It follows that $-4\le\varepsilon\le4$.

**Student:** That is a bound. It does not say that either end is reached.

**Lecturer:** The same sum decides this. For $\varepsilon=4$ we need $u_i=u_j$ on every bond. On a connected network that fixes $u$ to be constant, so $\varepsilon=4$ occurs once. For $\varepsilon=-4$ we need $u_i=-u_j$ on every bond. This is possible if and only if the atoms fall into two classes with every bond joining the classes, which is the same as having no ring with an odd number of bonds. Such a network is called bipartite, and in it $\varepsilon=-4$ occurs once. Put $\nu=1$ for a bipartite network and $\nu=0$ for any other.

## Problem 3. All the levels

**Lecturer:** Find the $4N$ eigenvalues of $H$, with their multiplicities, from the $N$ eigenvalues of $A$.

*Solution.*

**Lecturer:** Choose an orthonormal set of eigenvectors of $A$. For one of them, with $Au=\varepsilon u$, form the two normalised states

$$\phi=Su,\qquad \chi=B\phi .$$

We have $P\phi=\phi$ and $B\chi=\phi$. Equation (2) gives $P\chi=S(S^{\mathsf T}BS)u=\tfrac14\varepsilon\phi$. Inserting these into (1),

$$(H+V_1)\phi=4V_1\phi+V_2\chi,$$

$$(H+V_1)\chi=(V_1\varepsilon+V_2)\phi .$$

So $H$ maps the span of $\phi$ and $\chi$ into itself. With $x=E+V_1$, the secular equation is

$$x(x-4V_1)-V_2(V_1\varepsilon+V_2)=0 .$$

Completing the square gives $(x-2V_1)^2=4V_1^2+V_2^2+V_1V_2\varepsilon$, that is,

$$E_\pm(\varepsilon)=V_1\pm\sqrt{4V_1^2+V_2^2+V_1V_2\,\varepsilon}.\tag{3}$$

**Student:** You treated $\phi$ and $\chi$ as a basis, but their overlap is $\varepsilon/4$. At $\varepsilon=\pm4$ they are the same state up to a sign, and one state cannot give two levels.

**Lecturer:** For $|\varepsilon|<4$ they are independent and span a plane, and the eigenvalues of a linear map can be found in any basis, orthogonal or not. At $\varepsilon=\pm4$ we have $\chi=\pm\phi$, the plane shrinks to a line, and the single level is $3V_1\pm V_2$. The other root of (3) there is $-V_1\mp V_2$, and this construction supplies no state for it.

There are thus $N-1-\nu$ planes and $1+\nu$ lines. They are mutually orthogonal, because for two different eigenvectors $u$ and $u'$ each overlap among $\phi,\chi,\phi',\chi'$ is proportional to $u^{\mathsf T}u'=0$.

**Student:** Then more than half of the $4N$ states are still missing.

**Lecturer:** They form the space orthogonal to all the $\phi$ and $\chi$. The states $\phi$ span all $s$ orbitals, so $P$ vanishes on this space. Since $B$ exchanges $\phi$ and $\chi$, it also maps this space into itself. There (1) reduces to $H=-V_1+V_2B$, with the levels

$$E=-V_1\pm V_2 .\tag{4}$$

They do not depend on $\varepsilon$, and we call them flat levels.

To count them, start from the $2N$ states of each sign of $B$. Every plane uses one of each sign, namely $\phi+\chi$ and $\phi-\chi$. The line at $\varepsilon=4$ uses one state with $B=+1$. The line at $\varepsilon=-4$, if present, uses one with $B=-1$. The multiplicities left over are

$$2N-(N-1-\nu)-1=N+\nu\quad\text{for }-V_1+V_2,$$

$$2N-(N-1-\nu)-\nu=N+1\quad\text{for }-V_1-V_2 .$$

**Student:** So the flat levels exceed $N$ by just the roots that had no state.

**Lecturer:** Yes, and that gives one rule for all cases. Take both roots (3) for each of the $N$ eigenvalues of $A$, and add $N$ copies of each flat level (4). This is the complete spectrum.

## Problem 4. The gap theorem

**Lecturer:** Take both elements negative and write $V_1=-a$, $V_2=-b$ with $a,b>0$. Find $E_g$, and find a lower bound that holds for every network.

*Solution.*

**Lecturer:** The roots are $E_\pm=-a\pm r(\varepsilon)$, where

$$r(\varepsilon)=\sqrt{4a^2+b^2+ab\,\varepsilon},$$

and the flat levels are $a-b$ and $a+b$. The function $r$ increases with $\varepsilon$. At $\varepsilon=\pm4$ the radicand is the square $(b\pm2a)^2$, so

$$|b-2a|\le r(\varepsilon)\le b+2a .$$

From $r\ge b-2a$, every lower root satisfies $E_-\le a-b$. From $2a-b\le r\le b+2a$, every upper root satisfies $a-b\le E_+\le a+b$. The lowest $2N$ levels are therefore the $N$ lower roots and $N$ copies of $a-b$. The highest filled level is $a-b$, and the lowest empty one is the upper root at the smallest adjacency eigenvalue $\varepsilon_{\min}$. Their difference is

$$E_g=b-2a+\sqrt{4a^2+b^2+ab\,\varepsilon_{\min}}.\tag{5}$$

Now suppose $b>2a$. The filled and the empty levels are confined to the intervals

$$-3a-b\le E_{\text{filled}}\le a-b,\qquad b-3a\le E_{\text{empty}}\le a+b .$$

No network has a level between $a-b$ and $b-3a$. This is the gap theorem:

$$E_g\ge2|V_2|-4|V_1|>0\qquad\text{for }|V_2|>2|V_1| .\tag{6}$$

The bound contains neither $N$ nor any property of the rings.

**Student:** I doubt that odd rings are harmless. The state at the bottom of the empty interval changes sign across every bond, and it cannot do so around a ring of five.

**Lecturer:** That obstruction raises the level. An odd ring makes $\varepsilon_{\min}>-4$, and (5) increases with $\varepsilon_{\min}$. A bipartite network has the gap $2b-4a$, and a finite network with an odd ring has a larger one.

As an abstract example, join each of five atoms to the other four. Then $A+1$ is the $5\times5$ matrix of ones, with eigenvalues $5$ and four times $0$. Hence $\varepsilon_{\min}=-1$ and

$$E_g=b-2a+\sqrt{4a^2+b^2-ab}.$$

**Student:** Then why require $b>2a$? For $b<2a$ the two branches are still at least $2(2a-b)$ apart.

**Lecturer:** They are, but the empty interval then runs from $b-3a$ up to $a-b$, and $N$ levels lie below it instead of $2N$. It lies among the filled levels. For a bipartite network, (5) becomes

$$E_g=b-2a+|b-2a|,$$

which vanishes for $b\le2a$. So the condition cannot be dropped from a statement about all networks.

## Problem 5. Unequal bonds

**Student:** The reduction to $A$ used the same $V_2$ on every bond, and you also fixed the signs. The theorem might not survive without those premises.

**Lecturer:** Then let each bond $e$ have its own element $V_{2,e}$, of either sign, and let the common $V_1$ have either sign. Bound the gap in terms of $b_{\min}$, the smallest of the $|V_{2,e}|$.

*Solution.*

**Lecturer:** Split $H$ into a bond part and the atomic part $V_1(4P-1)$. The bond part consists of independent $2\times2$ blocks with eigenvalues $\pm|V_{2,e}|$. It has $2N$ levels at or below $-b_{\min}$ and $2N$ at or above $b_{\min}$.

The atomic part has the eigenvalues $3V_1$ and $-V_1$. Call the smaller $\lambda_-$ and the larger $\lambda_+$, so that $\lambda_+-\lambda_-=4|V_1|$.

Weyl's inequality for Hermitian matrices says that adding the atomic part shifts the $n$th level of the bond part by an amount between $\lambda_-$ and $\lambda_+$. Hence

$$E_{2N}\le-b_{\min}+\lambda_+,\qquad E_{2N+1}\ge b_{\min}+\lambda_-,\tag{7}$$

and subtraction gives

$$E_g\ge2b_{\min}-4|V_1| .$$

For equal bonds this is (6), now for all signs. For unequal bonds a gap is guaranteed as long as the weakest bond satisfies $b_{\min}>2|V_1|$.

## Problem 6. The lonsdaleite network

**Lecturer:** Build a crystal from buckled honeycomb layers. Each layer has lower and upper atoms, and each atom has three bonds within its layer to atoms of the other kind. The fourth bond is axial and joins an upper atom to the lower atom directly above it in the next layer. If successive layers are translated copies, the network is diamond. If they are mirror images in the plane that bisects the axial bonds, it is lonsdaleite, the network of hexagonal silicon.

Find the adjacency eigenvalues of lonsdaleite and compare the two crystals, with equal bonds and the same $V_1$ and $V_2$.

*Solution.*

**Lecturer:** The lonsdaleite cell holds two layers. Label the lower and upper atom of the first layer 1 and 2, and those of the second 3 and 4. Let $\boldsymbol\tau_1,\boldsymbol\tau_2,\boldsymbol\tau_3$ be the projections onto the layer plane of the three bonds from atom 1 to atoms of type 2. By the mirror symmetry, the bonds from atom 3 to atoms of type 4 have the projections $-\boldsymbol\tau_n$.

For a wave vector $\mathbf k_\parallel$ in the plane define

$$f=\sum_{n=1}^{3}e^{i\mathbf k_\parallel\cdot\boldsymbol\tau_n},\qquad F=|f|,\qquad 0\le F\le3 .$$

Let $q$ be the Bloch phase gained over one period of two layers, assigned to the bond that leaves the cell. The adjacency matrix at this wave vector is

$$A(\mathbf k)=\begin{pmatrix}0&f&0&e^{-iq}\\ f^*&0&1&0\\ 0&1&0&f^*\\ e^{iq}&0&f&0\end{pmatrix}.$$

Its characteristic equation is

$$\varepsilon^4-2(F^2+1)\,\varepsilon^2+F^4+1-2F^2\cos q=0 .$$

Solving for $\varepsilon^2$ and using $1+\cos q=2\cos^2(q/2)$ gives

$$\varepsilon^2=F^2+1\pm2F\cos\frac q2 .\tag{8}$$

Each of the two values of $\varepsilon^2$ gives a positive and a negative $\varepsilon$.

Lattice translations commute with $P$ and $B$, so the construction of Problem 3 applies at each wave vector, with the four atoms of the cell in place of $N$. The sixteen bands are the eight roots obtained by putting (8) into (3), and four copies of each flat level.

At $\mathbf k=0$ we have $F=3$ and $q=0$, so $\varepsilon=\pm4$ and $\varepsilon=\pm2$. The value $-4$ appears because every bond joins a lower atom to an upper atom, which makes the network bipartite. For $b>2a$ the gap is therefore $2b-4a$. Both of its edges occur at $\mathbf k=0$, so it is direct.

**Student:** Diamond is bipartite for the same reason, so the gaps agree. But the stacking differs, and I would expect that to show inside the bands.

**Lecturer:** Compute it. The diamond cell holds one layer. With $q'$ the Bloch phase per layer, its adjacency matrix is $2\times2$, with zero diagonal and the off-diagonal element $f+e^{-iq'}$. Hence

$$\varepsilon^2=F^2+1+2F\cos\theta,\qquad\theta=q'+\arg f .$$

In the limit of an infinite crystal, at fixed $\mathbf k_\parallel$, the angle $\theta$ is uniformly distributed over a full period.

Equation (8) has the same form, with $\theta=q/2$ for the upper sign and $\theta=q/2+\pi$ for the lower. As $q$ runs from $0$ to $2\pi$, these two together also cover a full period uniformly. The function $F$ is the same in both crystals, since their layers are the same.

The distributions of $\varepsilon$ per atom therefore coincide. By (3) and (4), the two crystals have the same density of states per atom in this model, at every energy.

## Problem 7. Hexagonal silicon with equal bonds

**Lecturer:** Take the assumed model parameter $a=$ 1.5 eV. Fix $b$ so that the model's gap for the diamond network equals the compiled fundamental gap of diamond-structure silicon, 1.12 eV at 300 K (listed by Wing, 2021). Assume that both parameters carry over unchanged to hexagonal silicon. Find its band edges and its levels at $\mathbf k=0$.

*Solution.*

**Lecturer:** Diamond is bipartite, so a positive gap requires $b>2a$ and equals $2b-4a$. Thus

$$b=2a+\tfrac12E_g ,$$

which gives $b=$ 3.56 eV. The ratio $b/2a=$ 1.19 exceeds one, as the theorem requires.

For hexagonal silicon the top of the filled bands lies at $E_v=a-b=$ −2.06 eV. The bottom of the empty bands lies at $b-3a=$ −0.940 eV. The filled bands span $4a=$ 6 eV.

Measured from $E_v$, the roots are $b-2a\pm r(\varepsilon)$ and the flat levels are $0$ and $2b$. At $\mathbf k=0$ both $\varepsilon=4$ and $\varepsilon=-4$ occur, so each flat level has $4+1=5$ states. The sixteen levels are:

| Origin | $E-E_v$ (eV) | States | Occupation |
|---|---|---|---|
| lower root, $\varepsilon=4$ | -6.00 | 1 | filled |
| lower root, $\varepsilon=2$ | -5.13 | 1 | filled |
| lower root, $\varepsilon=-2$ | -2.76 | 1 | filled |
| flat level $a-b$ | 0 | 5 | filled |
| upper root, $\varepsilon=-4$ | 1.12 | 1 | empty |
| upper root, $\varepsilon=-2$ | 3.88 | 1 | empty |
| upper root, $\varepsilon=2$ | 6.25 | 1 | empty |
| flat level $a+b$ | 7.12 | 5 | empty |

**Student:** The gap comes out as 1.12 eV, which is the number you put in. That is no prediction.

**Lecturer:** Its size is the input. The derived statement is that the change from cubic to hexagonal stacking shifts it by zero, for any choice of $a$ and $b$ shared by the two crystals. This is not true of every change of network: with the same parameters, the five-atom network of Problem 4 has a gap of 4.60 eV. All these values belong to the model, since they rest on the assumed $a$ and on carrying the parameters over.

## Problem 8. Hexagonal silicon with stronger axial bonds

**Student:** No symmetry of lonsdaleite maps an axial bond onto a bond within a layer, so symmetry does not force them to share one $V_2$.

**Lecturer:** Then keep $V_2=-b$ within the layers, with $b>2a$, and give the axial bonds $V_2=-(b+\delta)$ with $\delta\ge0$. Find the gap, and evaluate it for the assumed value $\delta=$ 0.2 eV.

*Solution.*

**Lecturer:** Write $b_e$ for $b$ or $b+\delta$, and let $D$ act on bond $e$ as $b_eB$. Then $H=a-4aP-D$. As before put $x=E+V_1=E-a$. By (7), the $2N$ filled levels have $x\le-b$ and the empty ones have $x\ge b-4a>-b$.

The value $x=-b$ is reached. Take a six-membered ring within a layer, and put the even combination of hybrids on its six bonds with alternating signs. At each atom of the ring two hybrids have opposite amplitudes, so this state $\psi$ has $P\psi=0$ and $D\psi=b\psi$. The top of the filled bands stays at $a-b$.

**Student:** For the other edge you have just a bound, and (3) no longer applies.

**Lecturer:** We eliminate the hybrids in another way. With $u=S^{\mathsf T}\psi$, the eigenvalue equation reads

$$(x+D)\psi=-4aSu .$$

For $|x|<b$ the operator $x+D$ has an inverse, which on bond $e$ is $(b_eB-x)/(b_e^2-x^2)$. Solve for $\psi$ and multiply by $S^{\mathsf T}$. A level lies at $x$ if and only if some $u\ne0$ satisfies

$$Mu=0,\qquad M=1+4a\,S^{\mathsf T}(x+D)^{-1}S .$$

A bond $e$ between atoms $i$ and $j$ contributes to $u^{\mathsf T}Mu$ the amount

$$a\,\frac{2b_eu_iu_j-x(u_i^2+u_j^2)}{b_e^2-x^2}=\frac{ab_e(u_i+u_j)^2}{b_e^2-x^2}-\frac{a(u_i^2+u_j^2)}{b_e-x}.$$

Each atom has three bonds within its layer and one axial bond, so the sum over bonds gives

$$u^{\mathsf T}Mu=g(x)\sum_iu_i^2+\sum_{\text{bonds}}\frac{ab_e(u_i+u_j)^2}{b_e^2-x^2},$$

$$g(x)=1-\frac{3a}{b-x}-\frac{a}{b+\delta-x}.$$

The last sum is non-negative, and it vanishes when $u$ has opposite signs on lower and upper atoms and equal magnitude on all. So $g(x)$ is the lowest eigenvalue of $M$.

Now $g(-b)\ge1-2a/b>0$, and $g$ decreases to $-\infty$ as $x$ approaches $b$. It has one zero $x_c$ in this range. Between $-b$ and $x_c$ the matrix $M$ is positive definite and there is no level. At $x_c$ there is one, and it is the bottom of the empty bands.

With $y=b-x_c$, the condition $g=0$ becomes

$$y^2+(\delta-4a)y-3a\delta=0 .$$

We need the positive root, and the gap is $x_c+b=2b-y$:

$$E_g=2b-2a+\frac\delta2-\frac12\sqrt{16a^2+4a\delta+\delta^2}.\tag{9}$$

Expansion in $\delta$ gives

$$E_g=2b-4a+\frac\delta4+O(\delta^2).$$

**Student:** That derivation used two classes of atoms, one axial bond per atom and a six-membered ring in a layer. It never used the mirror stacking.

**Lecturer:** Then (9) holds equally for a diamond network whose bonds along one axis are strengthened by $\delta$. The change of the gap is due to the unequal bonds.

For the model of hexagonal silicon, (9) gives 1.169 eV, and the first-order expression gives 1.170 eV. The stronger axial bonds thus put the gap 49 meV above the bound of Problem 5, which is 1.12 eV. At $\delta=0$ the gap equals $2|V_2|-4|V_1|$, the smallest value that any four-coordinated network can have with these two matrix elements.